# Pekar polaron energy from the radial self-consistent equation, compared with a Gaussian: a numerical check

```python
"""Strong-coupling (Pekar) polaron: E = 2 F alpha^2 hbar omega, where F is the
minimum of F[psi] = T - W for a normalized psi,
  T = 1/2 int |grad psi|^2,  W = 1/2 iint rho(x) rho(y)/|x-y|,  rho = |psi|^2.
Claim: 2F = -0.1085, while the best Gaussian gives 2F = -1/(3 pi).
Scaled units: length eps*/m bohr, energy m/eps*^2 hartree, with
1/eps* = 1/eps_inf - 1/eps_0 and m the band mass in electron masses.
u(r) = sqrt(4 pi) r psi(r), so int u^2 dr = 1; Phi is the potential of rho;
level = lowest eigenvalue of -1/2 d^2/dr^2 - Phi."""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize_scalar


def make_grid(step, box):
    return step * np.arange(1, int(round(box / step)))


def well(r, step, u):
    """Potential of the charge u^2: inner charge / r plus outer shells."""
    charge = step * u**2
    shells = charge / r
    return np.cumsum(charge) / r + shells.sum() - np.cumsum(shells)


def parts(r, step, u):
    """Kinetic energy T and Coulomb energy W of a radial function."""
    padded = np.concatenate(([0.0], u, [0.0]))
    kinetic = 0.5 * np.sum(np.diff(padded)**2) / step
    coulomb = 0.5 * step * np.sum(u**2 * well(r, step, u))
    return kinetic, coulomb


def gaussian(r, step, width):
    u = r * np.exp(-r**2 / (2 * width**2))
    return u / np.sqrt(step * np.sum(u**2))


def lowest(r, step, phi, ang):
    diagonal = 1 / step**2 - phi + ang * (ang + 1) / (2 * r**2)
    off = np.full(len(r) - 1, -0.5 / step**2)
    val, vec = eigh_tridiagonal(diagonal, off, select='i',
                                select_range=(0, 0))
    u = vec[:, 0]
    u = u * np.sign(u.sum()) / np.sqrt(step * np.sum(u**2))
    return val[0], u


def self_consistent(step, box):
    r = make_grid(step, box)
    u = gaussian(r, step, 8.0)          # deliberately poor start
    kinetic, coulomb = parts(r, step, u)
    history = [kinetic - coulomb]
    for _ in range(300):
        level, new = lowest(r, step, well(r, step, u), 0)
        change = np.max(np.abs(new - u))
        u = new
        kinetic, coulomb = parts(r, step, u)
        history.append(kinetic - coulomb)
        if change < 1e-8:
            break
    assert change < 1e-8
    phi = well(r, step, u)
    level_p, _ = lowest(r, step, phi, 1)
    rms = np.sqrt(step * np.sum(u**2 * r**2))
    numbers = np.array([kinetic - coulomb, kinetic, coulomb,
                        level, level_p, rms])
    return r, u, phi, numbers, np.array(history)


# ---- self-consistent solution on three grids, then extrapolation in step^2
box = 40.0
steps = [0.1, 0.05, 0.025]
runs = [self_consistent(s, box) for s in steps]
raw = [run[3] for run in runs]
F, T, W, level_s, level_p, rms = (4 * raw[2] - raw[1]) / 3
order_ratio = (raw[0][0] - raw[1][0]) / (raw[1][0] - raw[2][0])
assert abs(order_ratio - 4) < 0.1       # error falls as step^2
small_box = self_consistent(0.05, 30.0)[3][0]
box_shift = small_box - raw[1][0]
assert abs(box_shift) < 1e-7
history = runs[2][4]
assert np.all(np.diff(history) < 1e-10)  # energy never rises
assert abs(F + T) < 1e-6 and abs(W - 2 * T) < 1e-6
assert abs(level_s - 3 * F) < 1e-6
assert abs(2 * F + 0.1085) < 5e-5

# ---- independent road: outward shooting with psi(0)=1, Q = Phi + level


def rhs(r, y):
    psi, dpsi, q, dq, norm = y
    return [dpsi, -2 * dpsi / r - 2 * q * psi, dq,
            -2 * dq / r - 4 * np.pi * psi**2, 4 * np.pi * r**2 * psi**2]


def crosses(r, y):
    return y[0]


def turns_up(r, y):
    return y[1]


crosses.terminal = True
crosses.direction = -1
turns_up.terminal = True
turns_up.direction = 1


def shoot(q0):
    r0 = 1e-3
    start = [1 - q0 * r0**2 / 3, -2 * q0 * r0 / 3,
             q0 - 2 * np.pi * r0**2 / 3, -4 * np.pi * r0 / 3,
             4 * np.pi * r0**3 / 3]
    return solve_ivp(rhs, (r0, 30), start, method='DOP853', rtol=1e-11,
                     atol=1e-13, events=(crosses, turns_up))


low, high = 0.2, 10.0
assert len(shoot(low).t_events[1]) == 1
assert len(shoot(high).t_events[0]) == 1
for _ in range(46):
    middle = 0.5 * (low + high)
    if len(shoot(middle).t_events[0]):
        high = middle
    else:
        low = middle
shot = shoot(low)
shot_norm = shot.y[4, -1]
shot_level = (shot.y[2, -1] - shot_norm / shot.t[-1]) / shot_norm**2
assert abs(shot.y[0, -1]) < 1e-4        # the tail has really died out
assert abs(shot_level - level_s) < 2e-6
assert abs(shot_level / 3 - F) < 1e-6

# ---- Coulomb energy again, from the Fourier transform of the density
r, u, phi = runs[1][:3]
k = np.linspace(0, 6, 601)
form = 0.05 * np.sinc(np.outer(k, r) / np.pi) @ u**2
W_fourier = simpson(form**2, x=k) / np.pi
assert abs(W_fourier - raw[1][2]) < 1e-5

# ---- Gaussian trial state: minimum on the grid against the closed form
gauss_F, gauss_a = [], []
for s in steps[1:]:
    g = make_grid(s, box)

    def trial(a):
        t, w = parts(g, s, gaussian(g, s, a))
        return t - w
    best = minimize_scalar(trial, bounds=(2, 6), method='bounded',
                           options={'xatol': 1e-7})
    gauss_F.append(best.fun)
    gauss_a.append(best.x)
F_gauss = (4 * gauss_F[1] - gauss_F[0]) / 3
a_best = 3 * np.sqrt(np.pi / 2)
assert abs(F_gauss + 1 / (6 * np.pi)) < 1e-6
assert abs(gauss_a[1] - a_best) < 2e-3
assert F < F_gauss
r, u, phi = runs[2][:3]
h = steps[2]
ug = gaussian(r, h, a_best)
overlap = h * np.sum(u * ug)
centre_ratio = (ug[0] / u[0])**2
far = int(round(15 / h)) - 1
tail_ratio = (ug[far] / u[far])**2
assert centre_ratio < 1 and tail_ratio < 1

# ---- 2p level in the frozen well, again in a Gaussian basis
widths = np.geomspace(1.5, 14, 8)
env = [np.exp(-r**2 / (2 * b**2)) for b in widths]
fun = np.array([r**2 * e for e in env])
der = np.array([(2 * r - r**3 / b**2) * e for b, e in zip(widths, env)])
scale = np.sqrt(h * np.sum(fun**2, axis=1))[:, None]
fun, der = fun / scale, der / scale
ham = h * (0.5 * der @ der.T + (fun * (1 / r**2 - phi)) @ fun.T)
level_p_basis = eigh(ham, h * fun @ fun.T, eigvals_only=True)[0]
assert abs(level_p_basis - level_p) < 1e-4
gap = level_p - level_s

# ---- one displaced oscillator: n + g(a + a^+) has ground energy -g^2
size = 50
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
g_osc = 1.3
osc = np.diag(np.arange(size)) + g_osc * (lower + lower.T)
assert abs(np.linalg.eigvalsh(osc)[0] + g_osc**2) < 1e-9

# ---- moving-frame coherent state, modes +q and -q, in Fock space
size, q_mode, g_mode = 16, 1.2, 0.6
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
num, one = np.diag(np.arange(size)), np.eye(size)
n1, n2 = np.kron(num, one), np.kron(one, num)
shift = lower + lower.T
recoil = q_mode * (n1 - n2)
h_two = (0.5 * recoil @ recoil + n1 + n2
         + g_mode * (np.kron(shift, one) + np.kron(one, shift)))
f = -g_mode / (1 + q_mode**2 / 2)
coh = np.array([np.exp(-f**2 / 2) * f**n / np.sqrt(factorial(n))
                for n in range(size)])
state = np.kron(coh, coh)
assert abs(state @ h_two @ state
           + 2 * g_mode**2 / (1 + q_mode**2 / 2)) < 1e-9
# sum over all modes of |V_k|^2/(1+k^2/2), per unit alpha
mode_sum = quad(lambda x: 4 * np.pi / np.sqrt(2) / (2 * np.pi**2)
                / (1 + x**2 / 2), 0, np.inf)[0]
assert abs(mode_sum - 1) < 1e-8
alpha_cross = mode_sum / (-2 * F)
alpha_gap = 1 / np.sqrt(2 * gap)

# ---- rough CsPbI3 conduction electron: may the formula be used?
mass, eps_inf, eps_0, phonon_meV = 0.2, 5.0, 20.0, 15.0
spacing_nm, band_gap_eV, temperature = 0.63, 1.7, 300.0
meV = 1e-3 * const.e
m_si = mass * const.m_e
inv_eps = 1 / eps_inf - 1 / eps_0
coul = const.e**2 * inv_eps / (4 * np.pi * const.epsilon_0)
omega = phonon_meV * meV / const.hbar
alpha = coul / const.hbar * np.sqrt(m_si / (2 * const.hbar * omega))
E_pekar = 2 * F * alpha**2 * phonon_meV
E_gauss = 2 * F_gauss * alpha**2 * phonon_meV
hartree_meV = const.value('Hartree energy in eV') * 1e3
bohr_nm = const.value('Bohr radius') * 1e9
assert abs(E_pekar / (F * mass * inv_eps**2 * hartree_meV) - 1) < 1e-6
length_nm = bohr_nm / (mass * inv_eps)
length_alt = np.sqrt(const.hbar / (m_si * omega)) / (np.sqrt(2) * alpha)
assert abs(length_alt * 1e9 / length_nm - 1) < 1e-6
E_moving = -mode_sum * alpha * phonon_meV
gap_meV = 2 * gap * alpha**2 * phonon_meV
thermal_meV = const.k * temperature / meV
assert E_moving < E_pekar and gap_meV < phonon_meV

print("UNIVERSAL NUMBERS (scaled units unless stated)")
for s, v in zip(steps, raw):
    print(f"step {s:.3f}: F = {v[0]:.8f}")
print(f"ratio of successive shifts = {order_ratio:.3f}")
print(f"box radius = {box:.0f}; shift of F for box 30 = {box_shift:.1e}")
print(f"iterations on finest grid = {len(history) - 1}")
for i in (0, 1, 2, 5):
    print(f"F after {i} iterations = {history[i]:.6f}")
print(f"F extrapolated = {F:.7f}")
print(f"F from shooting = {shot_level / 3:.7f}")
print(f"shooting: Q(0) = {low:.6f}, norm N = {shot_norm:.6f}")
print(f"T = {T:.6f}, W = {W:.6f}")
print(f"1s level = {level_s:.6f}, level/F = {level_s / F:.5f}")
print(f"Pekar E/(alpha^2 hbar omega) = {2 * F:.6f}")
print(f"Gaussian E/(alpha^2 hbar omega) = {2 * F_gauss:.6f}")
print(f"-1/(3 pi) = {-1 / (3 * np.pi):.6f}")
print(f"Gaussian binding too small by {100 * (1 - F_gauss / F):.2f} %")
print(f"Gaussian width a = {a_best:.4f}")
print(f"rms radius: Pekar {rms:.4f}, Gaussian {a_best * 1.5**0.5:.4f}")
print(f"overlap of the two states = {overlap:.5f}")
print(f"density ratio Gaussian/Pekar at centre = {centre_ratio:.3f}")
print(f"density ratio Gaussian/Pekar at r=15 = {tail_ratio:.2e}")
print(f"2p level = {level_p:.5f}, in Gaussian basis {level_p_basis:.5f}")
print(f"1s-2p gap/(alpha^2 hbar omega) = {2 * gap:.4f}")
print(f"alpha where gap = hbar omega: {alpha_gap:.2f}")
print(f"alpha where Pekar = moving-frame bound: {alpha_cross:.2f}")
print("CsPbI3 ELECTRON (rough inputs)")
print(f"mass = {mass} m_e, eps_inf = {eps_inf}, eps_0 = {eps_0}")
print(f"hbar omega = {phonon_meV} meV, T = {temperature:.0f} K")
print(f"lattice spacing = {spacing_nm} nm, band gap = {band_gap_eV} eV")
print(f"eps* = {1 / inv_eps:.3f}, alpha = {alpha:.3f}")
print(f"length unit = {length_nm:.3f} nm")
print(f"Pekar energy = {E_pekar:.2f} meV = {E_pekar / phonon_meV:.3f} hw")
print(f"Gaussian energy = {E_gauss:.2f} meV")
print(f"moving-frame bound = {E_moving:.2f} meV")
print(f"energy missed by Pekar, at least {E_pekar - E_moving:.2f} meV")
print(f"1s-2p gap = {gap_meV:.2f} meV")
print(f"thermal energy kT = {thermal_meV:.2f} meV")
print(f"rms radius = {rms * length_nm:.2f} nm")
print(f"rms radius/lattice spacing = {rms * length_nm / spacing_nm:.1f}")
print(f"kinetic energy/band gap = {-E_pekar / (1e3 * band_gap_eV):.4f}")
print("all assertions hold")
```

It prints:

```
UNIVERSAL NUMBERS (scaled units unless stated)
step 0.100: F = -0.05427302
step 0.050: F = -0.05426055
step 0.025: F = -0.05425744
ratio of successive shifts = 4.004
box radius = 40; shift of F for box 30 = 2.7e-11
iterations on finest grid = 33
F after 0 iterations = -0.038149
F after 1 iterations = -0.045902
F after 2 iterations = -0.050470
F after 5 iterations = -0.054034
F extrapolated = -0.0542564
F from shooting = -0.0542564
shooting: Q(0) = 2.302538, norm N = 3.882765
T = 0.054256, W = 0.108513
1s level = -0.162769, level/F = 3.00000
Pekar E/(alpha^2 hbar omega) = -0.108513
Gaussian E/(alpha^2 hbar omega) = -0.106103
-1/(3 pi) = -0.106103
Gaussian binding too small by 2.22 %
Gaussian width a = 3.7599
rms radius: Pekar 4.6352, Gaussian 4.6050
overlap of the two states = 0.99673
density ratio Gaussian/Pekar at centre = 0.768
density ratio Gaussian/Pekar at r=15 = 1.01e-02
2p level = -0.09520, in Gaussian basis -0.09520
1s-2p gap/(alpha^2 hbar omega) = 0.1351
alpha where gap = hbar omega: 2.72
alpha where Pekar = moving-frame bound: 9.22
CsPbI3 ELECTRON (rough inputs)
mass = 0.2 m_e, eps_inf = 5.0, eps_0 = 20.0
hbar omega = 15.0 meV, T = 300 K
lattice spacing = 0.63 nm, band gap = 1.7 eV
eps* = 6.667, alpha = 2.020
length unit = 1.764 nm
Pekar energy = -6.64 meV = -0.443 hw
Gaussian energy = -6.50 meV
moving-frame bound = -30.30 meV
energy missed by Pekar, at least 23.66 meV
1s-2p gap = 8.27 meV
thermal energy kT = 25.85 meV
rms radius = 8.18 nm
rms radius/lattice spacing = 13.0
kinetic energy/band gap = 0.0039
all assertions hold
```
